# Why a 1 ms/4 ms capacitance-transient signal peaks at 2.16 ms

## Question

I am measuring deep levels in an epitaxial n-type GaAs layer through a Schottky diode. After each filling pulse I sample the capacitance at 1 ms and at 4 ms, subtract the two readings, and plot the difference while the temperature is swept slowly. I get a peak.

The notes for the set-up say that at the peak the emission time constant is about 2.16 ms, "assuming a temperature-independent amplitude". I don't see where this number comes from. I would have guessed the midpoint, 2.5 ms, or perhaps the geometric mean, 2 ms. I also vary the temperature, not the time constant, so why does the trap's activation energy not enter? And what happens if the amplitude does change with temperature?

## Answer

The number comes from maximizing the difference of two exponentials. The activation energy and the capture cross-section together fix the temperature of the peak, but not the time constant there.

### The signal

Take one majority-carrier trap, here an electron trap in n-type material. The pulse fills it, and under reverse bias the electrons leave at a rate \(e\) per filled trap. The filled fraction then obeys \(df/dt=-ef\), so \(f=\exp(-t/\tau)\) with \(\tau=1/e\), where \(t\) runs from the end of the pulse. For a trap density well below the doping, the capacitance follows \(f\) linearly:

\[
C(t)=C_\infty-A\,e^{-t/\tau},\qquad A>0 .
\]

The minus sign arises because trapped electrons reduce the positive space charge. The depletion region is then wider and the capacitance smaller, and it recovers as the traps empty. With \(t_1<t_2\), define

\[
S=C(t_2)-C(t_1)=A\,g(e),\qquad g(e)=e^{-e t_1}-e^{-e t_2}.
\]

Subtracting in the other order turns the peak into a dip at the same place.

If emission is very slow, neither reading has changed much. If it is very fast, the transient is over before the first reading. In both cases \(S\) is small, so the signal must peak in between.

### The maximum

Both \(A\) and \(e\) could depend on temperature. If \(A\) does not, the chain rule gives

\[
\frac{dS}{dT}=A\,\frac{dg}{de}\,\frac{de}{dT}.
\]

Thermal emission speeds up on heating, so \(de/dT>0\), and \(dS/dT\) vanishes where \(dg/de\) does. This is why the activation energy drops out. Differentiating and taking out a common factor,

\[
\frac{dg}{de}=-t_1e^{-et_1}+t_2e^{-et_2}
=e^{-et_2}\left[t_2-t_1e^{e(t_2-t_1)}\right].
\]

The prefactor is positive. The bracket starts at \(t_2-t_1>0\) for \(e=0\) and falls steadily without limit, so it crosses zero once, from plus to minus. There is therefore one maximum and no other stationary point. At the crossing

\[
e^{e(t_2-t_1)}=\frac{t_2}{t_1}
\quad\Rightarrow\quad
e=\frac{\ln(t_2/t_1)}{t_2-t_1},
\]

and the time constant at the peak is

\[
\tau_w=\frac{t_2-t_1}{\ln(t_2/t_1)}
=\frac{3\ \text{ms}}{1.3863}=2.164\ \text{ms}.
\]

The corresponding rate is \(462.1\ \text{s}^{-1}\). The temperature sweep must, of course, pass through the point where the trap has this rate.

### Why neither of your means works

Set \(s=\tfrac12\ln(t_2/t_1)\), so that \(t_1=\sqrt{t_1t_2}\,e^{-s}\) and \(t_2=\sqrt{t_1t_2}\,e^{s}\). Then

\[
\tau_w=\sqrt{t_1t_2}\,\frac{\sinh s}{s},\qquad
\frac{t_1+t_2}{2}=\sqrt{t_1t_2}\,\cosh s .
\]

For \(s>0\), \(\sinh s>s\) and \(\tanh s<s\), so \(\tau_w\) lies above the geometric mean and below the arithmetic mean. Here \(s=\ln2\) and \(\sinh s=0.75\), which gives \(2\ \text{ms}\times0.75/0.693=2.16\ \text{ms}\). All three means merge when the gates are close together.

The peak is flat enough to hide the difference by eye. At \(\tau=2\), 2.164 and 2.5 ms, \(S/A\) is 0.4712, 0.4725 and 0.4684. The error matters when you extract trap parameters: using 2.5 ms makes the assigned rate about 13 % too low.

### Height and sharpness

Let \(r=t_2/t_1\). At the peak \(et_1=\ln r/(r-1)\), so \(e^{-et_1}=r^{-1/(r-1)}\). The stationary condition also says \(e^{-et_2}=e^{-et_1}/r\). Hence

\[
\frac{S_{\max}}{A}=r^{-1/(r-1)}\left(1-\frac1r\right)
=0.6300-0.1575=0.4725 .
\]

You therefore see a little under half of the full transient, and must divide by 0.4725 to recover \(A\).

For the sharpness, use \(u=\ln e\). At the peak \(dg/de=0\), so only the second derivative survives:

\[
\frac{d^2\ln g}{du^2}=\frac{e^2}{g}\frac{d^2g}{de^2}
=\frac{e^2}{g}\left(t_1^2e^{-et_1}-t_2^2e^{-et_2}\right).
\]

Now use \(t_1e^{-et_1}=t_2e^{-et_2}\) in each term. The bracket becomes \(t_1t_2e^{-et_2}-t_1t_2e^{-et_1}=-t_1t_2\,g\), and

\[
\frac{d^2\ln g}{du^2}=-e^2t_1t_2=-\frac{4}{2.164^2}=-0.854 .
\]

In terms of \(s\) this is \(-(s/\sinh s)^2\). Bringing the gates together raises its magnitude towards 1, but no further, while the height falls to zero as \((r-1)/2.718\). Moving \(t_2\) far out at fixed \(t_1\) brings the height towards \(A\), but makes the peak broader in \(\ln e\) near its top.

### From time constant to temperature

In equilibrium, emission from filled traps balances capture by empty ones:

\[
e f=\sigma v n(1-f).
\]

Here \(\sigma\) is the capture cross-section, \(v=\sqrt{3kT/m}\) the thermal speed and \(n\) the electron density. For a non-degenerate band, \(n=N_c\exp[-(E_c-E_F)/kT]\). With the degeneracy ratio set to one, \(f/(1-f)=\exp[(E_F-E_T)/kT]\). The Fermi level cancels, and with \(E=E_c-E_T\),

\[
e=\sigma vN_c\,e^{-E/kT},\qquad
N_c=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.
\]

Multiplying \(v\) by \(N_c\) collects the powers of temperature into \(T^2\):

\[
e=\sigma\gamma T^2e^{-E/kT},\qquad
\gamma=\frac{2\sqrt3\,(2\pi)^{3/2}k^2m}{h^3}.
\]

A true degeneracy ratio and an entropy change only multiply this result, and are absorbed in an apparent \(\sigma\).

As an example, take the EL2 donor in GaAs with rough values \(E=0.82\) eV, apparent \(\sigma=10^{-13}\ \text{cm}^2\) and \(m=0.067\,m_e\). Then \(\gamma=2.182\times10^{20}\ \text{cm}^{-2}\,\text{s}^{-1}\,\text{K}^{-2}\). Setting \(e=462.1\ \text{s}^{-1}\) gives

\[
\frac{E}{kT}=\ln\frac{\sigma\gamma T^2}{e}.
\]

For exactly these inputs the solution is \(T=416.85\) K. The last digits serve only for the comparisons below, since the rough values do not fix the peak so closely. To confirm it, \(\sigma\gamma T^2=3.79\times10^{12}\ \text{s}^{-1}\), the logarithm is 22.83, and \(0.82\ \text{eV}/(22.83\,k)\) returns 417 K.

The signal is at half height at 392.7 K and 436.7 K. The low-temperature side is the longer one. There \(g\approx e(t_2-t_1)\) falls only in proportion to the rate, whereas on the hot side \(g\approx e^{-et_1}\) falls exponentially with it.

A different trap, with 0.35 eV and \(10^{-15}\ \text{cm}^2\), peaks near 238 K in a direct search over temperature. Its time constant there is again 2.164 ms.

### If the amplitude changes with temperature

Now \(\ln S=\ln A+\ln g\), and the peak condition is

\[
\frac{d\ln A}{dT}+\frac{d\ln g}{d\ln e}\,\frac{d\ln e}{dT}=0 .
\]

For a slow drift the peak stays close to the old one, where \(d\ln g/d\ln e\approx-e^2t_1t_2\,\delta\ln e\). Therefore, to first order,

\[
\delta\ln\tau=-\delta\ln e
=-\frac{d\ln A/dT}{e^2t_1t_2\,(d\ln e/dT)},\qquad
\frac{d\ln e}{dT}=\frac{2+E/kT}{T}.
\]

An amplitude that grows with temperature moves the peak to a hotter point, where \(\tau\) is shorter.

To size this, take doping \(N_D=10^{15}\ \text{cm}^{-3}\), trap density \(N_T=2\times10^{13}\ \text{cm}^{-3}\), barrier 0.90 V, reverse bias 5 V pulsed to zero, and area 1 mm². The depletion width is \(W=2842\) nm. In its innermost \(\lambda=913\) nm the trap level stays below the Fermi level and remains filled. The traps that do emit lie between \(x_1=60\) nm, set by the same edge layer during the pulse, and \(x_2=W-\lambda=1929\) nm. These edges take \(E\) as the free-energy depth of the level, which amounts to using the apparent \(\sigma\) as the true capture cross-section.

The voltage across the junction is the first moment of its charge. Let \(N_D\) be the positive charge density with the emitting traps empty, taken as uniform. Then

\[
V=\frac{q}{2\varepsilon}\left[N_DW_f^2-N_Tf(x_2^2-x_1^2)\right].
\]

At fixed \(V\), \(W_f^2=W^2(1+2af)\). Since capacitance is inversely proportional to width,

\[
C=\frac{C_\infty}{\sqrt{1+2af}}\approx C_\infty(1-af),\qquad
a=\frac{N_T}{2N_D}\,\frac{x_2^2-x_1^2}{W^2}.
\]

The numbers give \(a=0.01\times0.460=0.0046\). With \(C_\infty=40.2\) pF, \(A=185\) fF and the peak signal is 87 fF.

On heating, the Fermi level moves away from the conduction band. This thins the edge layer, so \(x_2\) grows, and slightly reduces \(W\). Since \(A\propto(x_2^2-x_1^2)/W^3\), both changes raise it. The total is \(d\ln A/dT=5.66\times10^{-4}\ \text{K}^{-1}\), and \(d\ln e/dT=24.83/416.85=0.0596\ \text{K}^{-1}\), so

\[
\delta\ln\tau=-\frac{5.66\times10^{-4}}{0.854\times0.0596}=-1.11\ \%.
\]

Locating the maximum directly with the full \(A(T)\) also gives \(-1.11\,\%\), and a peak 0.19 K hotter. The time constant at the peak is then about 2.14 ms. If the true capture cross-section is nearer \(10^{-15}\ \text{cm}^2\), the free-energy depth is smaller than \(E\) by \(kT\ln100\). The edges then move, \(A\) becomes about 211 fF, and the shift is about \(-1.9\,\%\). The constant-amplitude assumption is thus good to one or two per cent here, with permittivity, barrier height, \(E\) and the cross-sections held fixed.

### Is the transient really one exponential?

Three departures from a single exponential, and the effect of the finite width of the gates, can be sized for the same diode.

**Finite trap density.** The next term in the square root is \(+\tfrac32a^2f^2\). It multiplies \(S\) by \(1-\tfrac32a(f_1+f_2)\), where \(f_1,f_2\) are the filled fractions at the two gates. The logarithmic derivative of this factor with respect to \(\ln e\) is, to first order in \(a\), \(\tfrac32a\,e(t_1f_1+t_2f_2)=3a\,et_1f_1\) at the peak, or 0.0040. Dividing by 0.854 gives \(\delta\ln\tau=-0.47\,\%\), which agrees with a direct search using the full square root. This holds only with \(x_2\) frozen. In the diode \(x_2=W_f-\lambda\) lies \(aWf\) further out while the traps are partly filled, and the traps in that strip emit until the edge returns and refills them. With instant refilling, \(W_f^2=W^2[1+2af(1-b+bf)]\), where \(b=N_Tx_2/(N_DW)=0.0136\). The \(f^2\) term of \(C/C_\infty\) becomes \(a(\tfrac32a-b)f^2\), which is negative, and the shift changes sign to about \(+0.5\,\%\). Solving Poisson's equation together with the capture and emission kinetics gives about \(+0.7\,\%\). Either way the effect is below one per cent.

**Finite gates.** Averaging each reading over a 0.2 ms gate centred on its nominal time shifts \(\ln\tau\) by \(-0.08\,\%\).

**The soft edge.** Near \(x_2\), free electrons spill in from the neutral layer and are recaptured. The traps there relax at the sum of the emission and capture rates, towards partial filling. At the peak this makes \(1/e\) about 3 % longer than \(\tau_w\).

**The electric field.** This is the large one. An electron leaving a positively charged donor sees the potential energy \(-q^2/(4\pi\varepsilon r)-qFr\) along the easiest direction. Its maximum is at \(r^2=q/(4\pi\varepsilon F)\), and lies below the zero-field edge by

\[
\Delta E=q\sqrt{\frac{qF}{\pi\varepsilon}} .
\]

This is Poole–Frenkel lowering. The largest field, 0.040 MV/cm, gives 0.042 eV, more than \(kT=0.036\) eV. The field varies with depth, so the traps no longer share one rate. Summing their transients, each weighted by its depth \(x\) as the voltage moment requires, and keeping the amplitude and emitting zone fixed, moves the peak from 416.9 K to 402.3 K.

At the new peak the time constants in the field run from 1.59 ms at \(x_1\) to 2.66 ms at \(x_2\), on either side of 2.16 ms. The zero-field time constant at that temperature is 5.3 ms. The rate window still selects emission near 2.16 ms, but it is emission in the field. Reading it as the zero-field value would be wrong by a factor of about 2.4. This is an upper estimate within the Coulomb-well picture, because it applies the lowering of the easiest direction to all directions. A simple average over directions, with no enhancement on the uphill side, reduces the peak shift from about 15 K to about 6 K.

The other effects estimated here are smaller. Take tunnelling in a uniform field, without the Coulomb well or lattice coupling. An electron that tunnels out at an energy \(s\) below the band edge gains \(s/kT\) in the exponent of the rate and loses \(4\sqrt{2m}\,s^{3/2}/(3\hbar qF)\). The largest net gain over \(s\) is \(\hbar^2q^2F^2/[24m(kT)^3]\), which is 0.016 at the largest field. Lattice coupling raises this. The rate then varies more steeply with the electron's final energy than the Boltzmann factor does, and the gain grows as the cube of that slope. A single-mode model with rough couplings (phonon energy 20 to 34 meV, Huang–Rhys factor 4 to 7) gives 0.2 to 0.4 and lowers the peak by 1 to 2 K. With a rough capture cross-section of \(10^{-15}\ \text{cm}^2\), recapture from the ideal thermionic leakage is \(0.6\ \text{s}^{-1}\), against an emission rate of \(462\ \text{s}^{-1}\). Filling takes about 19 ns in the layer that is neutral during the pulse. Closer to the metal there are fewer electrons. At the edge of the filled zone capture is only as fast as emission, so filling there takes about a millisecond, and the pulse must be longer than that. With this smaller cross-section the edge lies near 200 nm, not at the 60 nm used above.

### Reading your own peak

EL2 is a real deep donor in vapour-grown GaAs, and the values above are meant to be typical of a lightly doped layer. The trap density varies with growth conditions, and the barrier is towards the high side for a metal on n-type GaAs. Of the assumptions sized here, the weakest is a single, field-independent rate: if the level acts as a Coulomb well, it can cost up to about 15 K in peak position, against a few tenths of a kelvin for the amplitude drift. Whether a real level behaves this way has to be measured, for instance by repeating the sweep at another reverse bias. For EL2 itself the field dependence is usually attributed to phonon-assisted tunnelling rather than Poole–Frenkel lowering, so the 15 K is a bound for a Coulomb well of this depth and not a prediction for EL2. Within this picture, a lower field reduces the error.

For an Arrhenius plot, pair each peak temperature with \(1/\tau_w\) for that gate pair. If you used the arithmetic mean instead and kept \(t_2/t_1\) fixed, every rate would be wrong by the same factor. Because \(\ln(e/T^2)=\ln(\sigma\gamma)-E/kT\), the slope and hence \(E\) would survive, while the apparent \(\sigma\) would carry the whole 13 % error. If the gate ratio changed from one window to the next, the slope would be affected as well.

The numerical output below lists the main values for this example.

## Numbers as computed

```
sampling times t1, t2: 1.0, 4.0 ms
ln(t2/t1): 1.38629
tau at peak, formula: 2.1640 ms
tau at peak, direct search: 2.1640 ms
emission rate at peak: 462.10 1/s
exp(-t1/tau), exp(-t2/tau): 0.6300, 0.1575
peak height S/A: 0.4725
S/A at tau = 1, 2, 2.5, 4 ms: 0.3496, 0.4712, 0.4684, 0.4109
curvature of ln S in ln e: -0.8541
-- example: EL2 in n-GaAs, rough parameters --
activation energy E: 0.82 eV
apparent cross-section: 1.0e-13 cm2
effective mass: 0.067 m_e; permittivity: 12.9
doping, trap density: 1.0e+15, 2.0e+13 cm-3
barrier, reverse bias: 0.90, 5.0 V; area: 1.0 mm2
gamma: 2.182e+20 1/(cm2 s K2)
peak temperature: 416.85 K
E/kT at peak: 22.83; d ln e/dT: 0.05956 1/K
half-height temperatures: 392.7, 436.7 K
full width at half height: 43.9 K
second trap E: 0.35 eV; cross-section: 1.0e-15 cm2
second trap peak: 237.55 K, tau there 2.1640 ms
depletion width W: 2842 nm; edge layer: 913 nm
emitting zone x1 to x2: 60 to 1929 nm
capacitance: 40.19 pF; A/C: 0.00460
amplitude A: 185.1 fF; peak S: 87.4 fF
-- neglected effects --
amplitude drift d ln A/dT: 5.657e-04 1/K
ln(tau) shift by drift, first order: -1.112 %
ln(tau) shift by drift, direct: -1.109 %
peak temperature shift by drift: 0.186 K
ln(tau) shift by finite trap density: -0.468 %
gate width: 0.2 ms; ln(tau) shift: -0.083 %
largest field: 0.0399 MV/cm
Poole-Frenkel lowering there: 0.0422 eV
peak temperature with lowering: 402.30 K, shift -14.54 K
zero-field tau at that peak: 5.30 ms
in-field tau at x1, x2: 1.59, 2.66 ms
peak S/A with lowering: 0.4691
tunnelling, ln of rate gain at largest field: 0.0162
capture cross-section: 1.0e-15 cm2
capture time in filling pulse: 18.8 ns
leakage: 1.84e-05 A/cm2; drift speed: 1.0e+07 cm/s
recapture rate from leakage: 6.10e-01 1/s
degeneracy measure ND/Nc: 1.40e-03
```
